# Valence-Band Levels of a Biaxially Strained Silicon Channel: a program that tests the result

```python
"""Valence levels at k=0 under (001) biaxial strain.
Result under test: heavy hole at d; mixed light-hole/split-off levels at
[-D-d +/- sqrt(D^2-2Dd+9d^2)]/2, hydrostatic shift removed.
D: spin-orbit splitting; d=b*(e_p-e_z): signed heavy-hole shift;
b: tetragonal deformation potential; e_p, e_z: in-plane and normal strain.
Electron energies in meV, lengths in nm. g1, g2, g3: Luttinger parameters.
The silicon parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros

D = 44.0                     # meV
b = -2100.0                  # meV
C11, C12 = 166.0, 64.0       # GPa
g1, g2, g3 = 4.3, 0.34, 1.4
strain_size = 0.008
field_MV_cm = 0.5
sheet_density_cm2 = 5e12
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18  # meV nm^2
kB = const.k / const.e * 1e3                                   # meV/K

# Six states: orbitals X, Y, Z times spin up, down.
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
L = [-1j * eps[k] for k in range(3)]
sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
L_sigma = sum(np.kron(L[k], sigma[k]) for k in range(3))
J = [np.kron(L[k], np.eye(2)) + np.kron(np.eye(3), sigma[k] / 2)
     for k in range(3)]
J2 = sum(m @ m for m in J)
# Distinct eigenvalues of J^2 + 10 Jz label every |j, m> state.
V = np.linalg.eigh(J2 + 10 * J[2])[1]
half = V[:, [4, 3]]          # m=+1/2: light hole, split-off


def strain_matrix(exx, eyy, ezz):
    e = np.array([exx, eyy, ezz])
    return np.kron(np.diag(3 * b * (e - e.mean())), np.eye(2))


def hamiltonian(exx, eyy, ezz, wavevector=(0, 0, 0)):
    q = np.array(wavevector, float)
    kin = 6 * g3 * np.outer(q, q)
    np.fill_diagonal(kin, (g1 - 2 * g2) * (q @ q) + 6 * g2 * q**2)
    return (strain_matrix(exx, eyy, ezz) + D / 3 * (L_sigma - np.eye(6))
            - kinetic * np.kron(kin, np.eye(2)))


def from_shift(d):
    """Traceless strain that produces heavy-hole shift d."""
    t = d / b
    return t / 3, t / 3, -2 * t / 3


def mixed_numeric(d):
    """Energies and six-component vectors of the m=+1/2 pair, ascending."""
    block = half.conj().T @ hamiltonian(*from_shift(d)) @ half
    energy, vec = np.linalg.eigh(block)
    return energy, vec, half @ vec


def formula(d, so=D):
    R = np.sqrt(so**2 - 2 * so * d + 9 * d**2)
    return (-so - d + R) / 2, (-so - d - R) / 2, R


def weights(d):
    R = formula(d)[2]
    return (1 - (D - d) / R) / 2, (1 + (D / 3 - 3 * d) / R) / 2


# Levels, mixing weights, slope and ordering on both signs of strain.
worst = 0.0
for d in D * np.array([-3, -1, -0.4, -0.05, 0.05, 1 / 9, 0.5, 1, 3]):
    up, low, R = formula(d)
    full = np.linalg.eigvalsh(hamiltonian(*from_shift(d)))
    worst = max(worst, np.abs(full - np.sort([d, d, up, up, low, low])).max())
    energy, vec, six = mixed_numeric(d)
    w_so, w_z = weights(d)
    assert abs(abs(vec[1, 1])**2 - w_so) < 1e-9
    assert abs(np.sum(np.abs(six[4:, 1])**2) - w_z) < 1e-9
    step = 1e-3
    slope = (mixed_numeric(d + step)[0][1]
             - mixed_numeric(d - step)[0][1]) / (2 * step)
    assert abs(slope - (1 - 3 * w_z)) < 1e-6
    heavy = (V[:, 5].conj() @ hamiltonian(*from_shift(d)) @ V[:, 5]).real
    assert np.sign(heavy - energy[1]) == np.sign(d) and heavy > energy[0]
    coupling = half.conj().T @ strain_matrix(*from_shift(d)) @ half
    assert abs(coupling[0, 0] + d) < 1e-9 and abs(coupling[1, 1]) < 1e-9
    assert abs(abs(coupling[0, 1]) - np.sqrt(2) * abs(d)) < 1e-9
assert worst < 1e-9

# Weak-strain curvature, strong-strain limits and closest approach.
small = 1e-3 * D
assert abs((mixed_numeric(small)[0][1] + small) / (2 * small**2 / D) - 1) < .01
big = 200 * D
assert abs(big - mixed_numeric(big)[0][1] - 2 * D / 3) < 0.01 * D
assert abs(mixed_numeric(-big)[0][1] + big - (3 * big - D / 3)) < 0.01 * D
closest = minimize_scalar(lambda d: np.diff(mixed_numeric(d)[0])[0],
                          bounds=(-D, D), method="bounded",
                          options={"xatol": 1e-7})
assert abs(closest.x - D / 9) < 1e-3
assert abs(closest.fun - 2 * np.sqrt(2) * D / 3) < 1e-6


# Elastic response from minimum energy with a free top surface.
def elastic_energy(ep, ez):
    return C11 * (2 * ep**2 + ez**2) / 2 + C12 * (ep**2 + 2 * ep * ez)


def relaxed(ep):
    return minimize_scalar(lambda ez: elastic_energy(ep, ez))


normal_ratio = -2 * C12 / C11
biaxial_modulus = C11 + C12 - 2 * C12**2 / C11
assert abs(relaxed(strain_size).x - normal_ratio * strain_size) < 1e-6
h = 1e-4
stress_numeric = (relaxed(strain_size + h).fun
                  - relaxed(strain_size - h).fun) / (4 * h)
assert abs(stress_numeric - biaxial_modulus * strain_size) < 1e-5

# Hole confinement: hard wall at z=0 and linear potential for z>0.
force = field_MV_cm * 100.0   # meV/nm


def confined_light(d, n, length=20.0):
    """Lowest hole energy of the coupled light-hole/split-off pair."""
    dz = length / (n + 1)
    z = dz * np.arange(1, n + 1)
    k2 = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / dz**2
    levels = np.array([[d - 2 * D / 3, np.sqrt(2) * D / 3],
                       [np.sqrt(2) * D / 3, -2 * d - D / 3]])
    inverse_mass = np.diag([g1 - 2 * g2, g1 + 4 * g2])
    H = (np.kron(inverse_mass, kinetic * k2) - np.kron(levels, np.eye(n))
         + np.kron(np.eye(2), np.diag(force * z)))
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


def airy_energy(inverse_mass):
    return -ai_zeros(1)[0][0] * (kinetic * inverse_mass * force**2)**(1 / 3)


heavy_confinement = airy_energy(g1 - 2 * g2)
n = 300
dz = 20.0 / (n + 1)
k2 = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / dz**2
grid_heavy = eigh(kinetic * (g1 - 2 * g2) * k2
                  + np.diag(force * dz * np.arange(1, n + 1)),
                  eigvals_only=True, subset_by_index=[0, 0])[0]
assert abs(grid_heavy - heavy_confinement) < 0.1   # grid error, meV

# Filling of one parabolic, spin-degenerate subband, checked by counting.
density = sheet_density_cm2 * 1e-14                # nm^-2


def filling(mass):
    return 2 * np.pi * kinetic * density / mass


box = 400.0
grid = 2 * np.pi / box * np.arange(-80, 81)
kx, ky = np.meshgrid(grid, grid)
count = 2 * np.sum(kinetic * (kx**2 + ky**2) / 0.3 < filling(0.3)) / box**2
assert abs(count / density - 1) < 0.02             # finite box

print(f"Spin-orbit splitting D = {D:.1f} meV")
print(f"Deformation potential b = {b / 1000:.2f} eV")
print(f"C11 = {C11:.0f} GPa, C12 = {C12:.0f} GPa")
print(f"Luttinger g1, g2, g3 = {g1}, {g2}, {g3} (no unit)")
print(f"Largest level error in tests = {worst:.1e} meV")
print(f"Compressive splitting limit 2D/3 = {2 * D / 3:.2f} meV")
print(f"Closest mixed levels: d = {D / 9:.2f} meV, gap = {closest.fun:.2f} meV")
print(f"Gate field = {field_MV_cm:.1f} MV/cm")
print(f"Sheet density = {sheet_density_cm2:.1e} cm^-2")
print(f"kT at 300 K = {300 * kB:.2f} meV, at 400 K = {400 * kB:.2f} meV")
print(f"Heavy-hole confinement energy = {heavy_confinement:.1f} meV")

for name, ep in [("TENSILE", strain_size), ("COMPRESSIVE", -strain_size)]:
    ez = normal_ratio * ep
    d = b * (ep - ez)
    up, low, R = formula(d)
    w_so, w_z = weights(d)
    split = abs(up - d)
    top_z = w_z if up > d else 0.0
    inv_z = g1 - 2 * g2 + 6 * g2 * top_z
    inv_p = g1 - 2 * g2 + 3 * g2 * (1 - top_z)
    # Masses from the curvature of the full six-state matrix.
    q = 0.005
    top0 = np.linalg.eigvalsh(hamiltonian(ep, ep, ez))[-1]
    for direction, inv in [((0, 0, 1), inv_z), ((1, 0, 0), inv_p),
                           ((np.cos(0.6), np.sin(0.6), 0), inv_p)]:
        topk = np.linalg.eigvalsh(
            hamiltonian(ep, ep, ez, q * np.array(direction)))[-1]
        assert abs((top0 - topk) / (kinetic * q**2) / inv - 1) < 2e-3
    light_conf = confined_light(d, 300)
    assert abs(light_conf - confined_light(d, 420)) < 0.1
    # Signed light-minus-heavy electron energy in the gate field.
    gated = -light_conf - (d - heavy_confinement)
    uneven = np.linalg.eigvalsh(hamiltonian(1.1 * ep, 0.9 * ep, ez))
    less = abs(formula(0.9 * d)[0] - 0.9 * d)
    more_so = abs(formula(d, 1.05 * D)[0] - d)
    print(f"{name}: e_p = {100 * ep:.2f} %, e_z = {100 * ez:.3f} %")
    print(f"  in-plane stress = {biaxial_modulus * ep:.2f} GPa")
    print(f"  heavy-hole level d = {d:.2f} meV")
    print(f"  square root R = {R:.2f} meV")
    print(f"  upper mixed level = {up:.2f} meV")
    print(f"  lower mixed level = {low:.2f} meV")
    print(f"  heavy-light splitting = {split:.2f} meV")
    print(f"  unmixed estimate 2|d| = {2 * abs(d):.2f} meV")
    print(f"  upper mixed level: w_SO = {w_so:.3f}, w_Z = {w_z:.3f}")
    print(f"  top-band mass: z {1 / inv_z:.3f}, plane {1 / inv_p:.3f} m0")
    print(f"  light minus heavy, no field = {up - d:.1f} meV")
    print(f"  light minus heavy, gate field = {gated:.1f} meV")
    print(f"  splitting, 10 % uneven strain = {uneven[5] - uneven[3]:.2f} meV")
    print(f"  splitting, |d| lower by 10 % = {less:.2f} meV")
    print(f"  splitting, D higher by 5 % = {more_so:.2f} meV")
    print(f"  Boltzmann factor of splitting, 300 K = "
          f"{np.exp(-split / (300 * kB)):.3f}")
    print(f"  Boltzmann factor of splitting, 400 K = "
          f"{np.exp(-split / (400 * kB)):.3f}")
    print(f"  filling energy, bulk mass (not gated well) = {filling(1 / inv_p):.1f} meV")

print("checks complete")
```

It prints:

```
Spin-orbit splitting D = 44.0 meV
Deformation potential b = -2.10 eV
C11 = 166 GPa, C12 = 64 GPa
Luttinger g1, g2, g3 = 4.3, 0.34, 1.4 (no unit)
Largest level error in tests = 1.7e-13 meV
Compressive splitting limit 2D/3 = 29.33 meV
Closest mixed levels: d = 4.89 meV, gap = 41.48 meV
Gate field = 0.5 MV/cm
Sheet density = 5.0e+12 cm^-2
kT at 300 K = 25.85 meV, at 400 K = 34.47 meV
Heavy-hole confinement energy = 164.0 meV
TENSILE: e_p = 0.80 %, e_z = -0.617 %
  in-plane stress = 1.45 GPa
  heavy-hole level d = -29.75 meV
  square root R = 111.90 meV
  upper mixed level = 48.83 meV
  lower mixed level = -63.07 meV
  heavy-light splitting = 78.58 meV
  unmixed estimate 2|d| = 59.51 meV
  upper mixed level: w_SO = 0.170, w_Z = 0.964
  top-band mass: z 0.179, plane 0.273 m0
  light minus heavy, no field = 78.6 meV
  light minus heavy, gate field = 53.4 meV
  splitting, 10 % uneven strain = 77.89 meV
  splitting, |d| lower by 10 % = 70.00 meV
  splitting, D higher by 5 % = 78.21 meV
  Boltzmann factor of splitting, 300 K = 0.048
  Boltzmann factor of splitting, 400 K = 0.102
  filling energy, bulk mass (not gated well) = 43.8 meV
COMPRESSIVE: e_p = -0.80 %, e_z = 0.617 %
  in-plane stress = -1.45 GPa
  heavy-hole level d = 29.75 meV
  square root R = 85.35 meV
  upper mixed level = 5.80 meV
  lower mixed level = -79.55 meV
  heavy-light splitting = 23.95 meV
  unmixed estimate 2|d| = 59.51 meV
  upper mixed level: w_SO = 0.417, w_Z = 0.063
  top-band mass: z 0.276, plane 0.216 m0
  light minus heavy, no field = -24.0 meV
  light minus heavy, gate field = -25.3 meV
  splitting, 10 % uneven strain = 25.88 meV
  splitting, |d| lower by 10 % = 23.33 meV
  splitting, D higher by 5 % = 24.86 meV
  Boltzmann factor of splitting, 300 K = 0.396
  Boltzmann factor of splitting, 400 K = 0.499
  filling energy, bulk mass (not gated well) = 55.5 meV
checks complete
```
